# Why can the Dirac matrix of Au₂ be made real in $D_{2h}$, and what symmetry do the small components have?

I am setting up a four-component calculation for the gold dimer in $D_{2h}$. The spinors are complex and belong to the double group, yet I want to build them from real functions labelled by the ordinary (boson) irreps. Which irrep goes into which component, and how is that tied to the atomic rule $l'=2j-l$ for the small component?

I would also like to know what decides whether the Kramers-paired matrix is real, complex or quaternion in a subgroup of $D_{2h}$. Can this be derived in two independent ways?

---

## Answer

### Conventions and result

With $\hbar=1$, fixed nuclei and no magnetic field, the one-electron operator acts on a large and a small two-spinor:

$$h=\begin{pmatrix}V& c\,\boldsymbol\sigma\cdot\mathbf p\\ c\,\boldsymbol\sigma\cdot\mathbf p& V-2mc^2\end{pmatrix},\qquad \psi=\begin{pmatrix}\psi^L\\ \psi^S\end{pmatrix}.$$

The potential $V$ is real, local, spin-free and invariant under a group $G$, which is $D_{2h}$ or one of its subgroups. The operations are the matrices $g=\mathrm{diag}(\pm1,\pm1,\pm1)$. Each boson irrep has characters $\pm1$, so its square is the totally symmetric irrep $\rho_0$.

Let $\rho_x,\rho_y,\rho_z$ be the irreps of the rotations $R_x,R_y,R_z$, which transform as $yz,xz,xy$. Let $\Gamma_p$ be the pseudoscalar irrep, that of $xyz$, with character $\det g$. Then

$$\rho_x\rho_y=\rho_z\ \text{(and cyclic)},\qquad \Gamma(\partial_k)=\Gamma_p\,\rho_k .\tag{1}$$

Call $n$ the number of totally symmetric rotations. By (1), two of them imply the third, so $n$ is 0, 1 or 3. For $n=1$ the symmetric rotation is taken to be $R_z$.

Time reversal $K$ is complex conjugation followed by $-i\sigma_y$, so on each two-spinor $K(a,b)=(-b^*,a^*)$. It reverses both $\boldsymbol\sigma$ and $\mathbf p$, commutes with $h$, and has $K^2=-1$. The orthogonal spinors $\psi$ and $K\psi$ form a Kramers pair.

**Components.** The eigenspinors can be chosen so that, for some boson irrep $\Gamma$, each real or imaginary part spans one irrep:

| | $\mathrm{Re}\,a$ | $\mathrm{Im}\,a$ | $\mathrm{Re}\,b$ | $\mathrm{Im}\,b$ |
|---|---|---|---|---|
| large | $\Gamma$ | $\Gamma\rho_z$ | $\Gamma\rho_y$ | $\Gamma\rho_x$ |
| small | $\Gamma\Gamma_p$ | $\Gamma\Gamma_p\rho_z$ | $\Gamma\Gamma_p\rho_y$ | $\Gamma\Gamma_p\rho_x$ |

For spherical $V$, a large component with quantum numbers $j,l$ has a small component with $j$ and $l'=2j-l$.

**Matrix.** In a suitably phased Kramers-paired basis, the matrix of $h$ has the following type:

| $n$ | groups | matrix |
|---|---|---|
| 0 | $D_{2h}$, $D_2$, $C_{2v}$ | real |
| 1 | $C_{2h}$, $C_2$, $C_s$ | complex |
| 3 | $C_i$, $C_1$ | quaternion |

### Route 1: quaternion algebra in the differential equation

**Quaternion form.** The matrices $e_0=1$ and $e_k=-i\sigma_k$ obey $e_k^2=-1$, $e_k^\dagger=-e_k$ and $e_xe_y=-e_ye_x=e_z$ (and cyclic), so they are quaternion units. Put $\psi^L$ and $K\psi^L$ side by side as columns:

$$L=\begin{pmatrix}a&-b^*\\ b&a^*\end{pmatrix}=\sum_\mu q_\mu e_\mu,\qquad a=q_0-iq_z,\quad b=q_y-iq_x ,\tag{2}$$

with four real functions $q_\mu$. Form $S$ from $\psi^S$ in the same way. Since $\boldsymbol\sigma\cdot\mathbf p=\sum_k e_k\partial_k\equiv D$, the Dirac equation for the pair is

$$VL+cDS=EL,\qquad cDL+(V-2mc^2)S=ES .\tag{3}$$

**Invariant sectors.** By (1), the irreps multiply as the units do, apart from signs: $e_\mu e_{\mu'}=\pm e_\lambda$ implies $\rho_\mu\rho_{\mu'}=\rho_\lambda$.

Let $M_\Gamma$ be the set of quaternion functions whose coefficient $q_\mu$ has symmetry $\Gamma\rho_\mu$ for each $\mu$. Any quaternion function splits uniquely into such pieces, because each of its coefficients splits uniquely into boson irreps.

The operator $e_k\partial_k$ turns $q_\mu e_\mu$ into $\pm(\partial_kq_\mu)e_\lambda$. The new coefficient has symmetry $\Gamma\rho_\mu\,\Gamma_p\rho_k=\Gamma\Gamma_p\,\rho_\lambda$. Hence

$$D\,M_\Gamma\subset M_{\Gamma\Gamma_p},\qquad V M_\Gamma\subset M_\Gamma .\tag{4}$$

Because $\Gamma_p^2=\rho_0$, the sector defined by $L\in M_\Gamma$ and $S\in M_{\Gamma\Gamma_p}$ is mapped into itself by $h$. The projection of a solution of (3) on a sector is therefore again a solution. Reading off $a$ and $b$ from (2) gives the component table.

**Matrix elements.** Take two members $(L_1,S_1)$ and $(L_2,S_2)$ of one sector, and let $(\tilde L_2,\tilde S_2)$ be the image of the second under $h$. The $2\times2$ block of $h$ between the two Kramers pairs is the quaternion

$$\int\left(L_1^\dagger\tilde L_2+S_1^\dagger\tilde S_2\right)d^3r .$$

In each product the factor $\Gamma$ or $\Gamma\Gamma_p$ occurs twice and cancels, so the coefficient of $e_\lambda$ in the integrand has symmetry $\rho_\lambda$. Its integral vanishes unless $\rho_\lambda=\rho_0$. The same holds for the overlap matrix.

The surviving units are $e_0$ for $n=0$, the two units $e_0,e_z$ for $n=1$, and all four for $n=3$. They span the real numbers, the complex numbers and the quaternions.

**Putting the basis into the sectors.** Take real scalar functions $\chi$, each of one irrep $\Gamma_\chi$ and each assigned to the large or the small component. The quaternion $\chi e_0$ represents the pair $(\chi,0)$, $(0,\chi)$. Replacing it by $\chi e_\mu$ is a unitary transformation within that pair. The result lies in sector $\Gamma$ if

$$\rho_\mu=\Gamma\,\Gamma_\chi\ \ \text{(large)},\qquad \rho_\mu=\Gamma\,\Gamma_p\Gamma_\chi\ \ \text{(small)} .\tag{5}$$

The $\rho_\mu$ form a group of characters, and the operations on which all of them equal $+1$ are the identity and the inversion. If $G$ lacks the inversion, they therefore exhaust its boson irreps, and (5) can be solved for every $\chi$ with $\Gamma=\rho_0$.

If $G$ contains the inversion, they exhaust the gerade irreps, while $\Gamma_p$ is ungerade. Each $\chi$ then fits one of the two sectors $\Gamma=\rho_0$ and $\Gamma=\Gamma_p$. Elements between these sectors have ungerade integrands and vanish. In both cases the whole matrix has the stated type.

**The atom.** Use $(\boldsymbol\sigma\cdot\mathbf u)(\boldsymbol\sigma\cdot\mathbf v)=\mathbf u\cdot\mathbf v+i\boldsymbol\sigma\cdot(\mathbf u\times\mathbf v)$ together with $\mathbf l\cdot\mathbf p=\mathbf p\cdot\mathbf l=0$ and $\mathbf l\times\mathbf p+\mathbf p\times\mathbf l=2i\mathbf p$. This gives

$$\{\boldsymbol\sigma\cdot\mathbf l,\ \boldsymbol\sigma\cdot\mathbf p\}=-2\,\boldsymbol\sigma\cdot\mathbf p ,$$

so $A=1+\boldsymbol\sigma\cdot\mathbf l$ anticommutes with $D$. For spherical $V$, the operator $\mathrm{diag}(A,-A)$ commutes with $h$, and in a common eigenstate the large and small components have opposite eigenvalues of $A$. These eigenvalues are

$$j(j+1)-l(l+1)+\tfrac14=\pm\left(j+\tfrac12\right)\quad\text{for}\quad l=j\mp\tfrac12 .$$

Reversing the sign keeps $j$ and replaces $l$ by $2j-l$.

### Route 2: double-group characters and Schur's lemma

**The symmetry operators.** Write $g=(\det g)\,\bar g$, where $\bar g$ is the identity or a twofold rotation about an axis $k$. The corresponding spin matrix is $u_g=1$ or $u_g=-i\sigma_k$. Let $P_g\phi(\mathbf r)=\phi(g^{-1}\mathbf r)$.

Spin is an axial vector and momentum a polar one, so conjugation by $u_gP_g$ multiplies $\boldsymbol\sigma\cdot\mathbf p$ by $\det g$. Commutation with $h$ then fixes the relative sign of the two blocks in

$$U_g=\begin{pmatrix}u_gP_g&0\\0&(\det g)\,u_gP_g\end{pmatrix}.\tag{6}$$

Thus the small components transform as the large ones times the pseudoscalar irrep.

For spherical $V$, equation (6) holds for all rotations, with their spin matrices, and for the inversion. The two components then have the same $j$ and opposite orbital parity. One takes $l=j-\tfrac12$ and the other $j+\tfrac12$, so $l+l'=2j$.

**The spinor irreps.** The operators $\pm U_g$ form the double group, and they commute with $K$. The $\bar g$ form a subgroup of $D_2$ of order 4, 2 or 1. Axial vectors transform with $\bar g$, so these orders correspond to $n=0,1,3$.

The double group is isomorphic to $\{\pm u_g\}$, or to its direct product with the inversion group if $G$ contains the inversion. For each parity, the spinor irreps and their dimensions $d$ are:

- $n=0$: the quaternion group of order 8 has one, with $d=2$, given by the matrices $u_g$.
- $n=1$: the cyclic group of order 4 has a conjugate pair with $d=1$, in which $-i\sigma_z$ is represented by $\mp i$.
- $n=3$: the group $\{\pm1\}$ has one, with $d=1$.

**Their reality type.** The Frobenius–Schur indicator $\nu$ is the group average of the character of the squared element. It is $+1$ for a real irrep, $-1$ for a pseudoreal one, and $0$ for one inequivalent to its conjugate.

Here $U_g^2=+1$ if $\bar g$ is the identity and $U_g^2=-1$ otherwise. The axial-vector character $t(g)$ is 3 and $-1$ in these two cases, so $U_g^2=[t(g)-1]/2$. The average of $t$ is the number $n$ of totally symmetric rotations. Therefore

$$\nu=\frac{d\,(n-1)}{2},\tag{7}$$

which gives $\nu=-1,0,+1$ for $n=0,1,3$.

**The matrix.** The states belonging to an irrep $W$ form a space $W\otimes X$, where $X$ counts the copies. By Schur's lemma, $h=1\otimes H$ on this space.

For $\nu=\pm1$, the Frobenius–Schur theorem supplies an antiunitary $J$ on $W$ that commutes with the group and has $J^2=\nu$. Schur's lemma then gives $K=J\otimes J'$, with an antiunitary $J'$ on $X$ that commutes with $H$. From $K^2=-1$ follows $J'^2=-\nu$.

- **$n=0$.** Here $J'^2=+1$. The vectors $v+J'v$ and $i(v-J'v)$ are fixed by $J'$ and span $X$. In an orthonormal basis of fixed vectors, commutation with $J'$ reads $H=H^*$. The matrix is real.
- **$n=1$.** Here $K$ maps the states of $W$ onto those of the inequivalent $W^*$. The two sets do not couple, and their blocks are a complex Hermitian $H$ and its conjugate.
- **$n=3$.** Here $J'^2=-1$, so $X$ has an orthonormal basis of pairs $v,J'v$. Commutation with $J'$ gives each $2\times2$ block the form $\begin{pmatrix}\alpha&-\beta^*\\ \beta&\alpha^*\end{pmatrix}$, which is a quaternion.

Conversely, any Hermitian matrix of the listed form commutes with the group and with $K$, so these symmetries impose no further condition.

**The components.** Set $\gamma(g)=\det g$ for ungerade states, and $\gamma(g)=1$ for gerade states or when there is no inversion. A pair of eigenspinors $\Psi=(\psi,K\psi)$ can be chosen so that

$$U_g\Psi=\gamma(g)\,\Psi\,u_g .\tag{8}$$

For $n=0$, let $J$ be the two-spinor time reversal and take $\psi=(1,0)\otimes v$, with $v$ a real eigenvector of $H$. For $n=1$, take $\psi$ from the irrep $\gamma(g)(u_g)_{11}$, so that $K\psi$ carries the conjugate irrep. For $n=3$, $u_g=1$ and (8) states the parity.

Let $L$ be the upper $2\times2$ half of $\Psi$, with first column $(a,b)$. Equations (6) and (8) give $P_gL=\gamma\,u_g^\dagger Lu_g$. For $\bar g=C_{2x},C_{2y},C_{2z}$, the conjugation by $u_g$ sends $(a,b)$ to

$$(a^*,-b^*),\qquad(a^*,b^*),\qquad(a,-b).$$

The signs acquired are $(+,+,+)$ for $\mathrm{Re}\,a$, $(-,-,+)$ for $\mathrm{Im}\,a$, $(-,+,-)$ for $\mathrm{Re}\,b$ and $(+,-,-)$ for $\mathrm{Im}\,b$. These are the characters of $\rho_0,\rho_z,\rho_y,\rho_x$. The lower half of $\Psi$ has the extra factor $\det g$ from (6). This is the component table with $\Gamma=\gamma$.

### Au₂ in $D_{2h}$

Put the origin at the bond midpoint and $z$ along the bond. Then $\rho_x,\rho_y,\rho_z$ are $B_{3g},B_{2g},B_{1g}$ and $\Gamma_p=A_u$, so $n=0$ and the matrix is real. A gerade spinor has the following parts, and an ungerade one has the labels $g$ and $u$ exchanged:

| | $\mathrm{Re}\,a$ | $\mathrm{Im}\,a$ | $\mathrm{Re}\,b$ | $\mathrm{Im}\,b$ |
|---|---|---|---|---|
| large | $A_g$ | $B_{1g}$ | $B_{2g}$ | $B_{3g}$ |
| small | $A_u$ | $B_{1u}$ | $B_{2u}$ | $B_{3u}$ |

As a model basis for the gerade sector, take normalised products of $e^{-r^2/2w^2}$, of any width $w$, with one polynomial per irrep. With the phases from (5) they are

$$\text{large: }1,\ yz\,e_x,\ xz\,e_y,\ xy\,e_z;\qquad \text{small: }xyz,\ x\,e_x,\ y\,e_y,\ z\,e_z .$$

The even and odd one-dimensional factors obey $\langle0|\partial|1\rangle=-\langle1|\partial|0\rangle=1/(\sqrt2\,w)$ and $\langle0|x|1\rangle=w/\sqrt2$. For example, the element of $D$ between the small function $x\,e_x$ and the large function $xz\,e_y$ is $e_x^\dagger e_ze_y/(\sqrt2\,w)=-1/(\sqrt2\,w)$. With small functions as rows and large ones as columns, the coupling block of $h$ is

$$\frac{c}{\sqrt2\,w}\begin{pmatrix}0&1&1&1\\-1&0&-1&1\\-1&1&0&-1\\-1&-1&1&0\end{pmatrix}.$$

The potential is real and diagonal in this basis, because the irreps differ. The complex $16\times16$ matrix has become two copies of one real $8\times8$ matrix.

With the axes kept fixed, adding $\eta\,xy$ to $V$ leaves the subgroup $C_{2h}$ of the operations $g=\mathrm{diag}(\pm1,\pm1,\pm1)$ and puts the element $\tfrac12\eta w^2e_z$ between the large functions $1$ and $xy\,e_z$. A further term $\eta'xz$ leaves the subgroup $C_i$ and puts $\tfrac12\eta'w^2e_y$ between $1$ and $xz\,e_y$. In this basis the matrix is complex in the first case and quaternion in the second.

For a size count, assume the same set of 200 real Cartesian Gaussians on each atom, large and small together, so that there are $N$ = 400 functions. The unreduced complex matrix has order 800 and holds $8N^2$ = 1.28 × 10⁶ real numbers, without use of Hermiticity. Sums and differences of inversion partners put $N/2$ functions into each sector. The two real blocks hold $N^2/2$ = 80000 numbers, a reduction by a factor of 16.

### What each route assumes

**Both routes** assume a one-electron operator with the symmetry of $D_{2h}$ or a subgroup, and time-reversal symmetry with $K^2=-1$. A term $\boldsymbol\sigma\cdot\mathbf A$ from a real vector potential changes sign under $K$ and is excluded by this premise. The component table describes a choice of eigenspinors, since multiplying $\psi$ by a general phase mixes real and imaginary parts. The rule $l'=2j-l$ needs a spherical potential in addition.

**Route 1** assumes the explicit form (3), with a real local $V$, and a basis of real scalar functions that each belong to one boson irrep. Its group theory consists of the products (1) and the vanishing of integrals that are not totally symmetric. No transformation law for spin enters, and the phases (5) that reduce the matrix come out explicitly.

**Route 2** uses the form of $h$ to fix the operators (6). From there it assumes a Hermitian operator that commutes with the $U_g$ and with $K$, a basis closed under both, and the theorems of Schur and of Frobenius and Schur. Its conclusions therefore extend to a nonlocal operator, such as a Fock operator with exchange, provided that it commutes with the $U_g$ and with $K$.